# Threshold shift from radial relaxation without charge loss

Electrons stored in a gate-all-around cell can change their radius without leaving the nitride, and the threshold voltage then changes. Section 2 is a **wrong attempt** at this change. Sections 3 and 4 locate the fault, Section 5 mends the derivation, and Section 6 gives the size of the error.

## 1. Model and conventions

Layers, from the axis outward:

- channel, with its surface at $r=a$;
- tunnel oxide, $a<r<r_i$;
- nitride, $r_i<r<r_o$;
- blocking oxide, $r_o<r<b$;
- metal gate, starting at $r=b$.

Premises:

- **P1.** The cell is coaxial and uniform along its axis. Fields are radial, and charges are counted per unit length.
- **P2.** The dielectrics are linear. The absolute permittivity $\varepsilon(r)$ is $\varepsilon_N$ in the nitride and $\varepsilon_{ox}$ in both oxides.
- **P3.** The stored charge consists of electrons, $-Q$ per unit length with $Q>0$. The dielectrics hold no other charge. The electrons stay in place during a read.
- **P4.** The cell is n-channel. Its threshold $V_T$ is the gate voltage that puts the channel in one prescribed state, with surface potential $\varphi_s$ and total charge $Q_s$ per unit length in $r\le a$. Both are the same for every arrangement of stored charge.
- **P5.** The gate voltage is $V_G=\varphi(b)+V_0$, where $\varphi$ is the electrostatic potential and $V_0$ is a constant work-function offset.

Signs and symbols: $E_r$ is positive outward, and $q>0$ is the elementary charge. $\Delta V_T$ is the threshold measured from that of the empty cell. The prefix $\delta$ means "after the motion minus before".

Define

$$S(r)=\int_r^b\frac{dr'}{2\pi\varepsilon(r')\,r'} . \tag{1}$$

Then $1/S(r)$ is the capacitance per unit length between a cylinder of radius $r$ and the gate. The tunnel oxide, nitride and blocking oxide contribute

$$S_T=\frac{\ln(r_i/a)}{2\pi\varepsilon_{ox}},\qquad S_N=\frac{\ln(r_o/r_i)}{2\pi\varepsilon_N},\qquad S_B=\frac{\ln(b/r_o)}{2\pi\varepsilon_{ox}} ,$$

and their sum is $S_{\rm tot}=S(a)$.

**Setting.** All numerical results belong to this model cell.

| Quantity | Value | Status |
|---|---|---|
| Channel surface radius $a$ | 40 nm | given |
| Nitride thickness | 6 nm | given |
| Tunnel oxide thickness | 4 nm | assumed |
| Blocking oxide thickness | 8 nm | assumed |
| $\varepsilon_N/\varepsilon_0$ | 7 | assumed |
| $\varepsilon_{ox}/\varepsilon_0$ | 4 | assumed |
| Stored electrons per length, $Q/q$ | 25 per nm | assumed |

Hence $r_i$ = 44 nm, $r_o$ = 50 nm, $b$ = 58 nm and $Q$ = 4.01 × 10⁻⁹ C/m. The voltage scale for motion in the nitride is $Q/(2\pi\varepsilon_N)$ = 10.3 V.

**Problem.** A thin cylindrical sheet of electrons moves from $r_1$ to $r_2>r_1$, both in the nitride, at fixed $Q$. Find $\delta V_T$. In the reference case the sheet starts at the inner face, $r_1=r_i$, and ends at the middle of the nitride, $r_2=r_m$ = 47 nm.

## 2. The wrong attempt

**This attempt is wrong.** One line is faulty, and what follows from that line is false.

**Line A.** Compare the cell at threshold before and after the motion. A Gaussian cylinder with $r_1<r<r_2$ encloses $Q_s-Q$ before and $Q_s$ after. At all other radii the enclosed charge is unchanged.

**Line B.** By Gauss's law the field changes in that annulus, and nowhere else, by

$$\delta E_r=+\frac{Q}{2\pi\varepsilon_N r}.$$

**Line C.** "Voltage is field times distance", so add up the field change from channel to gate:

$$\delta V_T=+\int_{r_1}^{r_2}\delta E_r\,dr\qquad\text{(wrong)}.$$

**Line D.** Integrate:

$$\delta V_T=+\frac{Q}{2\pi\varepsilon_N}\ln\frac{r_2}{r_1}\qquad\text{(wrong)}. \tag{W}$$

The reference case gives a rise of 0.678 V (wrong).

**Line E (wrong).** "Electrons nearer the gate screen it better, so outward relaxation raises the threshold. If the threshold falls while the electrons spread outward, electrons must have left the cell."

## 3. The symptom

Test the rule on a motion whose outcome is known: carry the sheet all the way to the gate.

**Starting value.** Compare the programmed cell with the empty cell, both at threshold.

- The channel charge is the same in both (P4).
- Channel, dielectrics and gate together are neutral, since the field vanishes inside the gate metal. The gate of the programmed cell therefore carries an extra $+Q$.
- The extra charges, $-Q$ at $r_1$ and $+Q$ at $b$, form a coaxial capacitor. They produce no field inside $r_1$.
- The gate is the positive plate of this capacitor.

The programmed shift is therefore positive:

$$V_P=Q\,S(r_1). \tag{2}$$

For $r_1=r_i$ the nitride contributes $QS_N$ = 1.31 V and the blocking oxide $QS_B$ = 2.67 V. Their sum is $V_P$ = 3.99 V.

**End value according to the attempt.** Apply lines A to C layer by layer from $r_1$ to $b$. They give $\delta V_T=+QS(r_1)$. The final shift would be $2V_P$ = 7.97 V.

**End value according to the premises.** At $r=b$ the electrons have joined the gate metal. The dielectrics are empty, so $\Delta V_T=0$.

The attempt gives an empty cell twice the programmed shift. The change required is $-V_P$ and the change predicted is $+V_P$. Equal magnitudes with opposite signs point to a sign fault.

**Checks that miss the fault.** Formula (W) has the unit of a voltage, is linear in $Q$, vanishes for $r_2=r_1$, adds over successive moves and reverses when the move is reversed. Each of these properties survives multiplication by $-1$, so none of them tests the sign.

## 4. The faulty line

Lines A and B are correct. **Line C is faulty.** The field is the negative gradient of the potential, $E_r=-d\varphi/dr$, so

$$\varphi(b)-\varphi(a)=-\int_a^b E_r\,dr .$$

With $\varphi(a)=\varphi_s$ fixed by P4 and $V_0$ fixed by P5, line C must read

$$\delta V_T=-\int_{r_1}^{r_2}\delta E_r\,dr . \tag{3}$$

In words: between sheet and gate, the field due to the stored electrons points inward, from the positive gate to the negative sheet. The potential rises outward across that region. Moving the sheet outward removes the annulus $r_1<r<r_2$ from the region, and the potential rise across that annulus goes with it.

The screening argument of line E fails for the same reason. At threshold the gate supplies the same extra charge $+Q$ wherever the sheet lies. What changes is the voltage needed to supply it. A sheet nearer the gate has a larger capacitance $1/S$ to the gate, so the same charge takes less voltage.

## 5. The mended derivation

### A single sheet

Let $\lambda(r)$ be the signed stored charge per unit length inside radius $r$. At threshold, Gauss's law gives

$$2\pi r\,\varepsilon(r)E_r(r)=Q_s+\lambda(r).$$

Integrate $E_r=-d\varphi/dr$ from channel to gate and use P5:

$$V_T=V_0+\varphi_s-\int_a^b\frac{Q_s+\lambda(r)}{2\pi\varepsilon(r)\,r}\,dr .$$

Subtract the same expression for the empty cell, $\lambda=0$. By P4 and P5 the terms in $V_0$, $\varphi_s$ and $Q_s$ cancel:

$$\Delta V_T=-\int_a^b\frac{\lambda(r)}{2\pi\varepsilon(r)\,r}\,dr . \tag{4}$$

For an electron sheet at $r_1$, $\lambda=0$ inside the sheet and $\lambda=-Q$ outside it. Then (4) gives $\Delta V_T=QS(r_1)$, in agreement with (2).

By (1), $dS/dr=-1/(2\pi\varepsilon r)$ is negative: the weight of an electron falls as it moves outward. For two radii in the nitride, $\delta V_T=Q[S(r_2)-S(r_1)]$ becomes

$$\boxed{\;\delta V_T=-\frac{Q}{2\pi\varepsilon_N}\ln\frac{r_2}{r_1}\;} \tag{5}$$

**Outward motion of electrons lowers the threshold.** The result holds under P1 to P5, at fixed $Q$, with $r_1$ and $r_2$ both in the nitride.

Consequences:

- The gate test is passed, because $S(b)=0$.
- Inward motion of electrons raises the threshold.
- At given $Q$, $r_1$ and $r_2$, the change contains neither the oxide permittivity nor the gate radius.

**Planar limit.** Write $Q=2\pi r_1qn_s$, where $n_s$ is the initial number of electrons per area, and put $r_2=r_1+\ell$. At fixed $n_s$ and $\ell$,

$$\delta V_T=-\frac{qn_s}{\varepsilon_N}\,r_1\ln\!\left(1+\frac{\ell}{r_1}\right)\;\longrightarrow\;-\frac{qn_s\,\ell}{\varepsilon_N}\qquad(r_1\to\infty). \tag{6}$$

This is the voltage change of a parallel-plate capacitor whose gap shrinks by $\ell$ at fixed charge.

### Any radial profile

Let $p(r)\,dr$ be the fraction of the electrons between $r$ and $r+dr$, with all of them in the nitride. Equation (4) is linear in the charge, so the sheets add:

$$\Delta V_T=Q\int_{r_i}^{r_o}p(r)\,S(r)\,dr,\qquad S(r)=S_B+\frac{\ln(r_o/r)}{2\pi\varepsilon_N}. \tag{7}$$

Here $S$ is linear in $\ln r$. Define the geometric mean radius $r_g$ by

$$\ln\frac{r_g}{r_i}=\int_{r_i}^{r_o}p(r)\ln\frac{r}{r_i}\,dr .$$

Then $\Delta V_T=QS(r_g)$. The profile acts as a sheet at $r_g$, and (5) holds with $r_1$ and $r_2$ replaced by the initial and final values of $r_g$.

Example: a uniform volume density across the nitride has $p=2r/(r_o^2-r_i^2)$. Integration by parts gives

$$\ln\frac{r_g}{r_i}=\frac{r_o^2}{r_o^2-r_i^2}\ln\frac{r_o}{r_i}-\frac12 . \tag{8}$$

In the setting, $r_g$ = 47.03 nm.

### A relaxation driven by the stored charge itself

Equation (5) gives the effect of a motion. To obtain a motion, assume the following storage conditions:

- Channel surface and gate are equipotentials, with $\varphi(a)=\varphi(b)$.
- Both oxides are perfect insulators, so no electron leaves the nitride.
- The nitride is ohmic, with a uniform conductivity $\sigma$.
- At $t=0$ all stored electrons lie at the inner face.

Inside the nitride, continuity and Gauss's law give $\partial\rho/\partial t=-\sigma\rho/\varepsilon_N$ for the volume charge density $\rho$. The interior starts neutral and so stays neutral. The charge sits on the two faces: $-Q(1-x)$ at $r_i$ and $-Qx$ at $r_o$, with $x(0)=0$.

Let $Q_c$ be the charge per unit length induced on the channel during storage. The potential differences across the three layers sum to zero:

$$Q_cS_T+[Q_c-Q(1-x)]\,S_N+(Q_c-Q)\,S_B=0 .$$

Solve for $Q_c$. The total charge enclosed by a cylinder in the nitride is then

$$\lambda_N=Q_c-Q(1-x)=Q\,\frac{x(S_T+S_B)-S_T}{S_{\rm tot}} . \tag{9}$$

At $x=0$ this is negative. The field in the nitride points inward and pushes electrons outward.

The outward electric current per unit length is $2\pi r\sigma E_r=\sigma\lambda_N/\varepsilon_N$. It charges the outer face, so $d(-Qx)/dt=\sigma\lambda_N/\varepsilon_N$. With (9),

$$\frac{dx}{dt}=\frac{x_\infty-x}{\tau},\qquad x_\infty=\frac{S_T}{S_T+S_B},\qquad \tau=\frac{\varepsilon_N}{\sigma}\,\frac{S_{\rm tot}}{S_T+S_B}.$$

The solution is $x=x_\infty(1-e^{-t/\tau})$. Apply (5) to the part $Qx$ that has crossed from $r_i$ to $r_o$:

$$\delta V_T(t)=-QS_N\,x_\infty\left(1-e^{-t/\tau}\right). \tag{10}$$

In the setting, $x_\infty$ = 0.391 and $\tau$ is 1.30 times $\varepsilon_N/\sigma$. The threshold falls fastest at $t=0$ and levels off 0.514 V below its programmed value. The number of stored electrons is constant throughout.

### What a threshold drop proves

A threshold reading gives the product $QS(r_g)$, which is one number for two unknowns.

**A drop does not prove loss.** A move from $r_1$ to $r_2$ at fixed $Q$ gives the same reading as the loss, at fixed $r_1$, of a fraction

$$f_{\rm app}=1-\frac{S(r_2)}{S(r_1)} . \tag{11}$$

The time dependence does not settle the matter either. A sheet that stays at $r_i$ and loses the fraction $x(t)S_N/(S_N+S_B)$ of its electrons reproduces (10) at every $t$.

**A steady threshold does not prove retention.** A sheet that moves inward from $r_2$ to $r_1$ while losing the fraction (11) leaves the reading unchanged.

**A large enough drop does prove loss from the nitride.** By (7), every profile of total charge $Q$ in the nitride obeys

$$QS_B\le\Delta V_T\le Q(S_B+S_N).$$

Rearrangement within the nitride can therefore remove at most the fraction

$$f_{\max}=\frac{S_N}{S_N+S_B} \tag{12}$$

of the initial shift, whatever the value of $Q$ and the initial profile. In the setting this is 33.0 %. Under P1 to P5, a larger fractional drop requires that electrons have left the nitride. For a sheet that starts at the inner face, a smaller drop is compatible with no loss, since (11) runs from $0$ to $f_{\max}$ as $r_2$ runs from $r_i$ to $r_o$.

## 6. Size of the error in the setting

Formulas (W) and (5) have equal magnitudes and opposite signs. The attempt therefore places the final threshold too high by twice the true drop:

$$\delta V_T^{\rm wrong}-\delta V_T=\frac{Q}{\pi\varepsilon_N}\ln\frac{r_2}{r_1}. \tag{13}$$

Each row below starts from a sheet at the inner face, with $V_P$ = 3.99 V, and conserves $Q$.

| Final state | $r_g$ (nm) | Wrong $\delta V_T$ (V) | Correct $\delta V_T$ (V) | Error (V) | $f_{\rm app}$ (%) |
|---|---|---|---|---|---|
| End of the relaxation (10) | 46.26 | +0.514 | −0.514 | 1.03 | 12.9 |
| Sheet at the middle (reference case) | 47.00 | +0.678 | −0.678 | 1.36 | 17.0 |
| Uniform filling, (8) | 47.03 | +0.685 | −0.685 | 1.37 | 17.2 |
| Sheet at the outer face | 50.00 | +1.31 | −1.31 | 2.63 | 33.0 |

**Dependence on the assumed tunnel oxide.** Let its thickness go to zero at the same $Q$, so that the nitride runs from 40 nm to 46 nm. The move from the inner face to the middle then lowers the threshold by 0.744 V, and the sign error amounts to 1.49 V. For a move across the whole nitride the drop is 1.44 V and the error is 2.88 V.

**Error in a read decision.** Assume a read level 3.5 V above the threshold of the empty cell. The cell reads as programmed while $\Delta V_T$ exceeds this level, as it does at the start. In the reference case:

- The attempt predicts a final shift of 4.66 V, which is 1.16 V above the read level.
- The correct final shift is 3.31 V, which is 0.192 V below the read level.

The attempt predicts a growing margin for a cell that in fact ends up misread.

**Error in the inferred charge loss.** Let $d$ = 0.678 V be the true drop in the reference case, so that the final reading is $V_P-d$. Suppose the final position of the sheet is known. The attempt expects $V_P+d$ from a full sheet at that position and attributes the shortfall to a lost fraction

$$f_{\rm wrong}=1-\frac{V_P-d}{V_P+d}=\frac{2d}{V_P+d}.$$

The same reading thus has three interpretations:

| Treatment of the radial motion | Inferred loss of electrons |
|---|---|
| Included with the wrong sign, (W) | 29.1 % |
| Ignored, (11) | 17.0 % |
| Included with the correct sign, (5) | 0 |

The wrong sign gives a larger false loss than ignoring the motion does. In the model cell the whole drop of 0.678 V comes from an outward move of 3 nm, with every electron still in the nitride.